# The misfit period of iron on MgO(001): a program that tests the result

```python
"""Misfit period of Fe(001) on MgO(001), with Fe[100] parallel to MgO[110].

Result under test: p = a*d/(d-a), with d = A/sqrt(2).
a : cubic lattice constant of iron (angstrom)
A : cubic lattice constant of MgO (angstrom)
d : side of the square oxygen net on MgO(001) (angstrom)
p : mean distance over which the two nets pass through one registry cycle
Lengths are in angstrom unless a name or label says otherwise.
"""
import numpy as np
from scipy.optimize import minimize
from scipy.spatial import cKDTree

a = 2.866
A = 4.212
d = A / np.sqrt(2)


def period(iron, oxygen):
    return iron * oxygen / (oxygen - iron)


def twisted_period(iron, oxygen, theta):
    return iron * oxygen / np.sqrt(
        (oxygen - iron)**2 + 4 * iron * oxygen * np.sin(theta / 2)**2)


def best_matches(positions, spacing):
    """Indices of atoms locally closest to a site of a regular chain."""
    offset = np.abs(positions - spacing * np.round(positions / spacing))
    middle = offset[1:-1]
    return 1 + np.flatnonzero((middle < offset[:-2]) & (middle <= offset[2:]))


def measured_period(positions, spacing):
    hits = best_matches(positions, spacing)
    return (positions[hits[-1]] - positions[hits[0]]) / (len(hits) - 1)


p = period(a, d)
N = a / (d - a)

# Oxygen net from the atoms of the rocksalt cell, not from its known side.
oxygen_basis = np.array([[0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])
cells = np.array([[i, j, k] for i in range(-2, 3)
                  for j in range(-2, 3) for k in range(-2, 3)])
oxygen = A * (cells[:, None, :] + oxygen_basis).reshape(-1, 3)
layer = oxygen[np.abs(oxygen[:, 2]) < 1e-9, :2]
lengths = np.linalg.norm(layer, axis=1)
shortest_length = lengths[lengths > 1e-9].min()
shortest = layer[np.abs(lengths - shortest_length) < 1e-9]
angles = np.degrees(np.arctan2(shortest[:, 1], shortest[:, 0])) % 90
assert len(shortest) == 4
assert abs(shortest_length - d) < 1e-10
assert np.allclose(angles, 45)

# Period along Fe[100], measured on a long chain of atoms.
chain = a * np.arange(100000)
p_chain = measured_period(chain, d)
assert abs(p_chain / p - 1) < 1e-4
hits = best_matches(chain, d)
iron_steps = np.unique(np.diff(hits))
oxygen_steps = np.unique(np.diff(np.round(chain[hits] / d).astype(int)))
assert set(iron_steps) == {int(np.floor(N + 1)), int(np.ceil(N + 1))}
assert set(oxygen_steps) == {int(np.floor(N)), int(np.ceil(N))}

# An imposed displacement of period p toward good registry keeps the mean
# period. A chain free to change its length could relax to another one.
amplitude = 0.3
relaxed = chain + amplitude * np.sin(2 * np.pi * chain / p)


def matched_fraction(positions):
    offset = positions - d * np.round(positions / d)
    return np.mean(np.abs(offset) < d / 10)


assert abs(measured_period(relaxed, d) / p - 1) < 1e-4
good_before = matched_fraction(chain)
good_after = matched_fraction(relaxed)
assert good_after > good_before

# Plane spacings along Fe[110], parallel to MgO[100], from projected atoms.
ii, jj = np.meshgrid(np.arange(-4, 5), np.arange(-4, 5))
iron_projection = np.unique(np.round(a * (ii + jj).ravel() / np.sqrt(2), 8))
oxygen_projection = np.unique(np.round(layer[:, 0], 8))
iron_plane = np.diff(iron_projection).mean()
oxygen_plane = np.diff(oxygen_projection).mean()
p_diagonal = measured_period(iron_plane * np.arange(100000), oxygen_plane)
assert abs(p_diagonal / (p / np.sqrt(2)) - 1) < 1e-4


def registry_wavevector(theta):
    """Strongest Fourier component of the Fe-to-nearest-O distance squared."""
    n = 281
    x = a * (np.arange(n) - n // 2)
    X, Y = np.meshgrid(x, x, indexing="ij")
    i, j = np.meshgrid(np.arange(-145, 146), np.arange(-145, 146))
    corners = np.column_stack([i.ravel(), j.ravel()]).astype(float)
    sites = A * np.vstack([corners, corners + 0.5])
    turn = np.pi / 4 + theta
    rotation = np.array([[np.cos(turn), -np.sin(turn)],
                         [np.sin(turn), np.cos(turn)]])
    tree = cKDTree(sites @ rotation.T)
    distance, _ = tree.query(np.column_stack([X.ravel(), Y.ravel()]))
    field = distance.reshape(n, n)**2
    window = np.outer(np.hanning(n), np.hanning(n))
    window /= window.sum()
    signal = window * (field - np.sum(window * field))

    def strength(q):
        return abs(np.exp(-1j * q[0] * x) @ signal @ np.exp(-1j * q[1] * x))

    qx = np.linspace(0, 0.2, 51)
    qy = np.linspace(-0.2, 0.2, 101)
    table = np.abs(np.exp(-1j * np.outer(qx, x)) @ signal
                   @ np.exp(-1j * np.outer(x, qy)))
    m, k = np.unravel_index(np.argmax(table), table.shape)
    start = np.array([qx[m], qy[k]])
    simplex = start + np.array([[0, 0], [0.002, 0], [0, 0.002]])
    fit = minimize(lambda q: -strength(q), start, method="Nelder-Mead",
                   options={"initial_simplex": simplex,
                            "xatol": 1e-8, "fatol": 1e-12})
    return fit.x


# Two-dimensional period and direction; finite window limits the accuracy.
q_map = registry_wavevector(0.0)
p_map = 2 * np.pi / np.linalg.norm(q_map)
assert abs(p_map / p - 1) < 3e-3
assert np.min(np.abs(q_map)) < 1e-3
for degrees in (0.5, 1.5):
    theta = np.radians(degrees)
    found = 2 * np.pi / np.linalg.norm(registry_wavevector(theta))
    assert abs(found / twisted_period(a, d, theta) - 1) < 3e-3

# Sensitivities against central differences.
h = 1e-5
slope_a = (period(a + h, d) - period(a - h, d)) / (2 * h)
slope_d = (period(a, d + h) - period(a, d - h)) / (2 * h)
assert abs(slope_a / (p / a)**2 - 1) < 1e-5
assert abs(slope_d / (-(p / d)**2) - 1) < 1e-5

# Neglected effects for the same interface. A twist also turns the moire
# pattern: p_twist is the side of its cell, not a distance along Fe[100].
half_digit = 0.0005
p_low = period(a - half_digit, (A + half_digit) / np.sqrt(2))
p_high = period(a + half_digit, (A - half_digit) / np.sqrt(2))
alpha_iron, alpha_mgo, heating = 12e-6, 11e-6, 300.0
p_hot = period(a * (1 + alpha_iron * heating), d * (1 + alpha_mgo * heating))
linear_change = ((N + 1) * alpha_iron - N * alpha_mgo) * heating
assert abs((p_hot / p - 1) - linear_change) < 0.03 * abs(linear_change)
twist_degrees = 0.5
p_twist = twisted_period(a, d, np.radians(twist_degrees))
strain = 0.005
p_strained = period(a * (1 + strain), d)
assert abs(measured_period(chain * (1 + strain), d) / p_strained - 1) < 1e-4
pillar_nm = 40.0
q_nm = 2 * np.pi / (p / 10)

print(f"iron lattice constant a = {a:.3f} angstrom")
print(f"MgO lattice constant A = {A:.3f} angstrom")
print(f"oxygen net side d = {d:.4f} angstrom")
print(f"angle of oxygen net to cube axes = {angles[0]:.1f} degrees")
print(f"difference d - a = {d - a:.4f} angstrom")
print(f"iron stretch needed without rotation = {100 * (A / a - 1):.1f} %")
print(f"misfit (d-a)/a = {100 * (d / a - 1):.2f} %")
print(f"misfit (d-a)/d = {100 * (1 - a / d):.2f} %")
print(f"oxygen spacings per period N = {N:.3f}")
print(f"iron spacings per period N+1 = {N + 1:.3f}")
print(f"misfit period p = {p:.2f} angstrom = {p / 10:.3f} nm")
print(f"period measured on atomic chain = {p_chain / 10:.3f} nm")
print(f"period measured on 2D atom map = {p_map / 10:.3f} nm")
print("iron steps between best matches =", *iron_steps)
print("oxygen steps between best matches =", *oxygen_steps)
for count in (25, 26, 51):
    extra = 2 if count == 51 else 1
    print(f"{count} d = {count * d:.3f} angstrom; "
          f"{count + extra} a = {(count + extra) * a:.3f} angstrom")
print(f"wrong pairing a/[(d-a)/a] = {a * a / (d - a) / 10:.2f} nm")
print(f"wrong pairing d/[(d-a)/d] = {d * d / (d - a) / 10:.2f} nm")
print(f"iron plane spacing along Fe[110] = {iron_plane:.4f} angstrom")
print(f"oxygen plane spacing along Fe[110] = {oxygen_plane:.4f} angstrom")
print(f"plane vernier period along Fe[110] = {p_diagonal / 10:.3f} nm")
print(f"relaxation amplitude in test = {amplitude:.1f} angstrom")
print(f"Fe within d/10 of O, unrelaxed chain = {100 * good_before:.1f} %")
print(f"Fe within d/10 of O, relaxed chain = {100 * good_after:.1f} %")
print(f"misfit wave vector 2 pi/p = {q_nm:.3f} 1/nm")
print(f"its ratio to iron zone edge pi/a = {2 * a / p:.4f}")
print(f"pillar width = {pillar_nm:.0f} nm")
print(f"periods across pillar = {pillar_nm / (p / 10):.2f}")
print(f"slope dp/da = {slope_a:.0f} (dimensionless)")
print(f"slope dp/dd = {slope_d:.0f} (dimensionless)")
print(f"input rounding, each constant = +/-{half_digit:.4f} angstrom")
print(f"period range from rounding = {p_low / 10:.2f} to {p_high / 10:.2f} nm")
print(f"rough expansion coefficient of Fe = {alpha_iron * 1e6:.0f}e-6 1/K")
print(f"rough expansion coefficient of MgO = {alpha_mgo * 1e6:.0f}e-6 1/K")
print(f"period after heating by {heating:.0f} K = {p_hot / 10:.2f} nm")
print(f"relative change on heating = {100 * (p_hot / p - 1):.2f} %")
print(f"moire side, {twist_degrees:.1f} degree twist = {p_twist / 10:.2f} nm")
print(f"relative change from twist = {100 * (p_twist / p - 1):.1f} %")
print(f"period with {100 * strain:.1f} % Fe strain = {p_strained / 10:.2f} nm")
print(f"relative change from strain = {100 * (p_strained / p - 1):.1f} %")
print("no test failed")
```

Running it gives:

```
iron lattice constant a = 2.866 angstrom
MgO lattice constant A = 4.212 angstrom
oxygen net side d = 2.9783 angstrom
angle of oxygen net to cube axes = 45.0 degrees
difference d - a = 0.1123 angstrom
iron stretch needed without rotation = 47.0 %
misfit (d-a)/a = 3.92 %
misfit (d-a)/d = 3.77 %
oxygen spacings per period N = 25.513
iron spacings per period N+1 = 26.513
misfit period p = 75.99 angstrom = 7.599 nm
period measured on atomic chain = 7.599 nm
period measured on 2D atom map = 7.599 nm
iron steps between best matches = 26 27
oxygen steps between best matches = 25 26
25 d = 74.458 angstrom; 26 a = 74.516 angstrom
26 d = 77.437 angstrom; 27 a = 77.382 angstrom
51 d = 151.895 angstrom; 53 a = 151.898 angstrom
wrong pairing a/[(d-a)/a] = 7.31 nm
wrong pairing d/[(d-a)/d] = 7.90 nm
iron plane spacing along Fe[110] = 2.0266 angstrom
oxygen plane spacing along Fe[110] = 2.1060 angstrom
plane vernier period along Fe[110] = 5.373 nm
relaxation amplitude in test = 0.3 angstrom
Fe within d/10 of O, unrelaxed chain = 20.0 %
Fe within d/10 of O, relaxed chain = 38.9 %
misfit wave vector 2 pi/p = 0.827 1/nm
its ratio to iron zone edge pi/a = 0.0754
pillar width = 40 nm
periods across pillar = 5.26
slope dp/da = 703 (dimensionless)
slope dp/dd = -651 (dimensionless)
input rounding, each constant = +/-0.0005 angstrom
period range from rounding = 7.54 to 7.66 nm
rough expansion coefficient of Fe = 12e-6 1/K
rough expansion coefficient of MgO = 11e-6 1/K
period after heating by 300 K = 7.68 nm
relative change on heating = 1.13 %
moire side, 0.5 degree twist = 7.41 nm
relative change from twist = -2.5 %
period with 0.5 % Fe strain = 8.75 nm
relative change from strain = 15.2 %
no test failed
```
